# Choosing the Discard Time by Maximum Effective Sample Size: test program

```python
"""
Equilibration detection by maximizing N_eff = n / g_hat on the series
    x_t = A r^t + eta_t,   r = exp(-1/theta),   t = 0 ... T-1,
where eta is stationary AR(1) noise of variance 1 and correlation rho^k,
rho = exp(-1/tau). The true mean is zero; x is measured in units of sigma.

Result under test: with known mean, N_eff = (mean square) / (MSE of the mean),
so an interior optimum needs a transient slower than the noise. With the
sample mean and a cutoff at the first non-positive autocovariance, the
optimum is earlier if the transient is much slower than the noise, because
the slow tail of its autocovariance is then cut off. For transients about as
fast as the noise this ordering need not hold.

n: retained frames; g, G: inefficiencies of noise and transient;
u: squared transient amplitude at the first retained frame;
q: transient variance in the retained segment; K: last lag kept.
"""
import numpy as np
from scipy.fft import rfft, irfft, next_fast_len
from scipy.signal import lfilter

T = 4000
tau = 5.0
theta_main = 50.0
A_main = 5.0
MAX_LAG = 600
rho = np.exp(-1.0 / tau)
g = (1 + rho) / (1 - rho)


def lagged_means(x, max_lag):
    """(1/n) sum_s x_s x_(s+k) for k = 0 ... max_lag-1, without wraparound."""
    n = x.shape[-1]
    size = next_fast_len(n + max_lag, real=True)
    f = rfft(x, size)
    return irfft(f.real**2 + f.imag**2, size)[..., :max_lag] / n


def expected_autocov(n, head, r, max_lag, centered):
    """Exact expectation of lagged_means, about the true or sample mean."""
    k = np.arange(max_lag)
    drift = head * r ** np.arange(n)
    cov = (1 - k / n) * rho**k + lagged_means(drift, max_lag)
    if centered:
        partial = np.cumsum(rho ** np.arange(n))
        row = (partial + partial[::-1] - 1 + drift * drift.sum()) / n
        csum = np.cumsum(row)
        first = csum[n - 1 - k]
        last = csum[-1] - csum[k] + row[k]
        cov = cov - (first + last) / n + (1 - k / n) * row.mean()
    return cov


def inefficiency(cov):
    """Sum up to the first non-positive autocovariance; never below one."""
    keep = np.logical_and.accumulate(cov > 0, axis=-1)
    total = 2 * np.sum(cov * keep, axis=-1) - cov[..., 0]
    return np.maximum(total / cov[..., 0], 1.0)


def expected_neff(theta, amp, centered, stop=401):
    r = np.exp(-1.0 / theta)
    return np.array([(T - s) / inefficiency(expected_autocov(
        T - s, amp * r**s, r, MAX_LAG, centered)) for s in range(stop)])


def bias_and_variance(start, theta, amp):
    r = np.exp(-1.0 / theta)
    n = T - start
    bias = amp * r**start * (1 - r**n) / (n * (1 - r))
    var = (g - 2 * rho * (1 - rho**n) / (n * (1 - rho)**2)) / n
    return bias, var


def mse(start, theta, amp):
    bias, var = bias_and_variance(start, theta, amp)
    return bias**2 + var


def window_law(theta, amp):
    """Predicted optimum and cutoff lag of the sample-mean estimator."""
    r = np.exp(-1.0 / theta)
    k = np.arange(1, MAX_LAG)
    for start in range(T // 2):
        n = T - start
        u = amp**2 * r**(2 * start)
        q = u / (n * (1 - r**2))
        K = int(np.sum(rho**k + q * r**k > g / n))
        G_K = 1 + 2 * np.sum(r ** k[:K])
        if u * (G_K / g - 1) < 0.5 * theta * (1 - r**2):
            return start, K
    raise RuntimeError("no optimum found")


r = np.exp(-1.0 / theta_main)
G = (1 + r) / (1 - r)

# Expected sample-mean autocovariance against a dense centered matrix.
m = 80
idx = np.arange(m)
drift = 2.0 * 0.95**idx
dense = rho ** np.abs(idx[:, None] - idx) + np.outer(drift, drift)
P = np.eye(m) - 1.0 / m
dense = P @ dense @ P
direct = np.array([np.trace(dense, offset=j) / m for j in range(m)])
model = expected_autocov(m, 2.0, 0.95, m, True)
assert np.allclose(direct, model, atol=1e-11)
# Summed over all lags, the sample-mean autocovariance vanishes.
assert abs(2 * direct.sum() - direct[0]) < 1e-10

# Known mean: the sum over all lags is n * MSE, and g_hat is a weighted mean.
for s in (0, 50, 150):
    n = T - s
    cov = expected_autocov(n, A_main * r**s, r, n, False)
    full_sum = 2 * cov.sum() - cov[0]
    assert abs(full_sum / (n * mse(s, theta_main, A_main)) - 1) < 1e-9
    q = A_main**2 * r**(2 * s) / (n * (1 - r**2))
    # Neglected finite-length terms are of relative order tau/n.
    assert abs(full_sum / cov[0] / ((g + q * G) / (1 + q)) - 1) < 5e-3

# Optimal discard for the true mean-square error: exhaustive scan and law.
starts_all = np.arange(1000)
mse_all = np.array([mse(s, theta_main, A_main) for s in starts_all])
t_mse = int(np.argmin(mse_all))
u_mse = 0.5 * theta_main * (1 - r)**2 * g
t_mse_law = 0.5 * theta_main * np.log(A_main**2 / u_mse)
assert abs(t_mse - t_mse_law) < 1.5
b_opt, v_opt = bias_and_variance(t_mse, theta_main, A_main)
ratio_law = theta_main / (2 * (T - t_mse))
# Rounding to a whole frame and theta/n corrections are a few percent.
assert abs(b_opt**2 / v_opt / ratio_law - 1) < 0.06

# Known-mean rule: exhaustive scan and law.
t_known = int(np.argmax(expected_neff(theta_main, A_main, False)))
u_known = 0.5 * theta_main * (1 - r**2) * g / (G - g)
t_known_law = 0.5 * theta_main * np.log(A_main**2 / u_known)
assert abs(t_known - t_known_law) < 1.5

# Sample-mean rule with cutoff: exhaustive scans and window law.
# Neglected terms are of order K/n and G/n, hence a fraction of theta.
window_cases = []
for th, amp in ((50.0, 5.0), (50.0, 10.0), (25.0, 5.0)):
    curve = expected_neff(th, amp, True)
    scan = int(np.argmax(curve))
    law, K = window_law(th, amp)
    assert abs(scan - law) <= 0.1 * th
    window_cases.append((th, amp, scan, law, K))
    if (th, amp) == (theta_main, A_main):
        neff_main = curve
t_cut = window_cases[0][2]
assert t_cut < t_known <= t_mse

# Transients as fast as, or faster than, the noise: for A_main the expected
# sample-mean curve peaks at zero discard. For A_big at equal times the
# known-mean curve still does, but the sample-mean curve peaks later.
# Choices in single series scatter around these optima.
t_equal = int(np.argmax(expected_neff(tau, A_main, True)))
t_fast = int(np.argmax(expected_neff(2.0, A_main, True)))
A_big = 60.0
t_blind = int(np.argmax(expected_neff(tau, A_big, False)))
t_blind_sample = int(np.argmax(expected_neff(tau, A_big, True)))
b_big, v_big = bias_and_variance(0, tau, A_big)
t_big_mse = int(np.argmin([mse(s, tau, A_big) for s in range(400)]))
assert t_equal == 0 and t_fast == 0 and t_blind == 0
assert b_big**2 > v_big and t_big_mse > 0

# The practical rule applied to simulated series.
rng = np.random.default_rng(2718)
n_series = 300
stride = 20
kicks = rng.standard_normal((n_series, T))
kicks[:, 1:] *= np.sqrt(1 - rho**2)
series = lfilter([1.0], [1.0, -rho], kicks, axis=1)
series += A_main * r ** np.arange(T)
grid = np.arange(0, 3801, stride)
g_hat = np.empty((len(grid), n_series))
means = np.empty_like(g_hat)
for i, s in enumerate(grid):
    segment = series[:, s:]
    means[i] = segment.mean(axis=1)
    cov = lagged_means(segment - means[i][:, None], min(MAX_LAG, T - s))
    g_hat[i] = inefficiency(cov)
choice = np.argmax((T - grid)[:, None] / g_hat, axis=0)
chosen = grid[choice]
errors = means[choice, np.arange(n_series)]
rms_rule = np.sqrt(np.mean(errors**2))
rms_zero = np.sqrt(np.mean(means[0]**2))
i_fixed = int(np.argmin(np.abs(grid - t_mse)))
rms_fixed = np.sqrt(np.mean(means[i_fixed]**2))
for i in (0, i_fixed):
    squares = means[i]**2
    standard_error = squares.std(ddof=1) / np.sqrt(n_series)
    theory = mse(int(grid[i]), theta_main, A_main)
    assert abs(squares.mean() - theory) < 5 * standard_error
assert rms_rule < rms_zero
rms_se = np.std(errors**2, ddof=1) / np.sqrt(n_series) / (2 * rms_rule)

print(f"series length T = {T} frames")
print(f"noise time tau = {tau:.0f} frames, transient time theta = "
      f"{theta_main:.0f} frames")
print(f"transient amplitude A = {A_main:.0f} sigma")
print(f"noise inefficiency g = {g:.3f} (dimensionless)")
print(f"transient inefficiency G = {G:.3f} (dimensionless)")
print(f"MSE optimum: scan {t_mse}, law {t_mse_law:.1f} frames")
print(f"known-mean optimum: scan {t_known}, law {t_known_law:.1f} frames")
print(f"bias^2/variance at MSE optimum: {b_opt**2 / v_opt:.5f}, "
      f"law {ratio_law:.5f}")
print("sample-mean optimum from expected autocovariances:")
for th, amp, scan, law, K in window_cases:
    print(f"  theta {th:.0f} frames, A {amp:.0f} sigma: scan {scan}, "
          f"law {law} frames, K {K} lags")
print("t0 (frames), bias, std error, rms error (sigma), g_hat, N_eff:")
for s in sorted({0, 50, t_cut, t_mse, 400}):
    b, v = bias_and_variance(s, theta_main, A_main)
    print(f"  {s:4d} {b:.5f} {np.sqrt(v):.5f} {np.sqrt(b*b + v):.5f} "
          f"{(T - s) / neff_main[s]:.3f} {neff_main[s]:.1f}")
print(f"equal times (theta = tau), A = {A_main:.0f} sigma: "
      f"sample-mean optimum {t_equal} frames")
print(f"fast transient (theta = 2 frames), A = {A_main:.0f} sigma: "
      f"sample-mean optimum {t_fast} frames")
print(f"equal times, A = {A_big:.0f} sigma:")
print(f"  known-mean optimum {t_blind} frames")
print(f"  sample-mean optimum {t_blind_sample} frames")
print(f"  MSE optimum {t_big_mse} frames")
print(f"  bias^2/variance without discard {b_big**2 / v_big:.3f}")
print(f"simulated series: {n_series}, discard grid step {stride} frames")
p10, p50, p90 = np.percentile(chosen, [10, 50, 90])
print(f"chosen t0, 10/50/90 percentiles: {p10:.0f}/{p50:.0f}/{p90:.0f} frames")
print(f"chosen t0, mean: {chosen.mean():.0f} frames")
print(f"fraction choosing later than {t_cut} frames: "
      f"{np.mean(chosen > t_cut):.3f}")
for s in (0, 120):
    row = g_hat[s // stride]
    print(f"simulated g_hat at t0 = {s} frames: mean {row.mean():.2f}, "
          f"std {row.std(ddof=1):.2f}")
print(f"simulated rms error, no discard: {rms_zero:.4f} sigma")
print(f"simulated rms error, fixed t0 = {grid[i_fixed]} frames: "
      f"{rms_fixed:.4f} sigma")
print(f"simulated rms error, N_eff rule: {rms_rule:.4f} "
      f"+/- {rms_se:.4f} sigma")
print("tests ok")
```

Output:

```
series length T = 4000 frames
noise time tau = 5 frames, transient time theta = 50 frames
transient amplitude A = 5 sigma
noise inefficiency g = 10.033 (dimensionless)
transient inefficiency G = 100.003 (dimensionless)
MSE optimum: scan 138, law 138.5 frames
known-mean optimum: scan 136, law 135.8 frames
bias^2/variance at MSE optimum: 0.00660, law 0.00647
sample-mean optimum from expected autocovariances:
  theta 50 frames, A 5 sigma: scan 113, law 114 frames, K 31 lags
  theta 50 frames, A 10 sigma: scan 148, law 149 frames, K 31 lags
  theta 25 frames, A 5 sigma: scan 52, law 53 frames, K 30 lags
t0 (frames), bias, std error, rms error (sigma), g_hat, N_eff:
     0 0.06313 0.05005 0.08056 21.043 190.1
    50 0.02352 0.05037 0.05559 11.153 354.2
   113 0.00678 0.05077 0.05122 9.930 391.4
   138 0.00414 0.05094 0.05111 9.889 390.5
   400 0.00002 0.05276 0.05276 9.856 365.3
equal times (theta = tau), A = 5 sigma: sample-mean optimum 0 frames
fast transient (theta = 2 frames), A = 5 sigma: sample-mean optimum 0 frames
equal times, A = 60 sigma:
  known-mean optimum 0 frames
  sample-mean optimum 10 frames
  MSE optimum 21 frames
  bias^2/variance without discard 2.733
simulated series: 300, discard grid step 20 frames
chosen t0, 10/50/90 percentiles: 60/100/200 frames
chosen t0, mean: 138 frames
fraction choosing later than 113 frames: 0.417
simulated g_hat at t0 = 0 frames: mean 20.14, std 4.88
simulated g_hat at t0 = 120 frames: mean 10.42, std 1.64
simulated rms error, no discard: 0.0793 sigma
simulated rms error, fixed t0 = 140 frames: 0.0506 sigma
simulated rms error, N_eff rule: 0.0515 +/- 0.0019 sigma
tests ok
```
